# Weaire–Thorpe spectrum of a fourfold network from its connectivity matrix

**Q.** Ion implantation can turn crystalline silicon amorphous. Periodicity is then gone, and Bloch's theorem with it. How can anything general be said about the electron levels without knowing where the atoms are?

**A.** By choosing a model that knows about bonds but not about positions. Take \(N\) sites, each with four orthonormal real orbitals \(|ij\rangle\), where \(i\) labels the site and \(j=1,\dots,4\) the orbital. Think of them as sp³ hybrids. Each orbital belongs to one bond, and each bond joins orbitals on two different sites, so there are \(2N\) bonds. The Weaire–Thorpe Hamiltonian is

\[
H=V_1\sum_i\sum_{j,j'}|ij\rangle\langle ij'|+V_2\sum_{\text{bonds}}\big(|p\rangle\langle q|+|q\rangle\langle p|\big),
\]

where \(p,q\) are the two orbitals of a bond. Both couplings are nonzero and the same everywhere.

**Q.** Your first sum includes \(j=j'\). Is that a coupling?

**A.** It is a choice of energy zero. On one site the first term is \(V_1\) times the 4×4 matrix of ones. The vector \((1,1,1,1)/2\), the s orbital, has eigenvalue \(4V_1\); the three vectors orthogonal to it, the p orbitals, have eigenvalue 0. So energies are measured from the p level. Leaving out \(j=j'\) subtracts \(V_1\) from every diagonal element and shifts every level by \(-V_1\).

**Q.** There are still \(4N\) coupled amplitudes. Where is the simplification?

**A.** The site term acts on one combination per site. Define a map from site amplitudes to orbital amplitudes, and a swap of the two orbitals in every bond:

\[
S|i\rangle=\tfrac12\sum_j|ij\rangle,\qquad B|p\rangle=|q\rangle,\quad B|q\rangle=|p\rangle .
\]

The four orbitals are orthonormal, so \(S^\dagger S=1\). Swapping twice does nothing, so \(B^2=1\), and \(B\) is symmetric. Since \(SS^\dagger=\tfrac14\sum_i\sum_{j,j'}|ij\rangle\langle ij'|\),

\[
H=4V_1SS^\dagger+V_2B .
\]

**Q.** And the network?

**A.** It enters when \(B\) is seen from the sites:

\[
\langle i|S^\dagger BS|i'\rangle=\tfrac14\sum_{j,j'}\langle ij|B|i'j'\rangle=\tfrac14A_{ii'} ,
\]

because each bond between \(i\) and \(i'\) contributes one unit to the sum. Here \(A_{ii'}\) is the number of such bonds, and \(A\) is the connectivity matrix. Let \(A\varphi=\varepsilon\varphi\), with \(\varphi\) real and normalized. Each site has four bonds, so expanding the squares gives

\[
\sum_{\text{bonds}}(\varphi_i\pm\varphi_{i'})^2=4\sum_i\varphi_i^2\pm\sum_{i,i'}\varphi_iA_{ii'}\varphi_{i'}=4\pm\varepsilon .
\]

The left side cannot be negative, hence \(-4\le\varepsilon\le4\).

**Q.** \(A\) and \(H\) act in spaces of different size. Why should an eigenvector of one help with the other?

**A.** Because the two vectors \(a=S\varphi\) and \(b=BS\varphi\) are closed under \(H\). Using \(S^\dagger S=1\), then \(S^\dagger BS=A/4\) and \(B^2=1\),

\[
Ha=4V_1a+V_2b,
\]
\[
Hb=4V_1S(S^\dagger BS\varphi)+V_2B^2S\varphi=(\varepsilon V_1+V_2)\,a .
\]

Put \(\psi=xa+yb\) into \(H\psi=E\psi\) and compare coefficients:

\[
4V_1x+(\varepsilon V_1+V_2)y=Ex,\qquad V_2x=Ey .
\]

The second equation is satisfied by \(x=E\), \(y=V_2\). The first then reads

\[
E^2-4V_1E-V_2^2-\varepsilon V_1V_2=0,
\]

and completing the square gives

\[
E_\pm(\varepsilon)=2V_1\pm\sqrt{4V_1^2+V_2^2+\varepsilon V_1V_2}\,.
\]

The radicand is at least \((2|V_1|-|V_2|)^2\) because \(|\varepsilon|\le4\), so both energies are real. The state is \(\psi=(E+V_2B)S\varphi\).

**Q.** That makes at most \(2N\) states. You owe me \(2N\) more.

**A.** The rest can be chosen orthogonal to every \(S\varphi\) and every \(BS\varphi\), which means \(S^\dagger\psi=0\) and \(S^\dagger B\psi=0\). The site term then vanishes and \(H\psi=V_2B\psi\). The two conditions change places under \(B\), so this space can be split into states with \(B=+1\) and \(B=-1\). Their energies are \(+V_2\) and \(-V_2\), whatever the network.

They are p-like, since the s amplitude vanishes on every site. In a crystal they form bands that do not depend on wave vector, hence "flat bands"; in a disordered network the same words mean highly degenerate levels. With the terms \(j=j'\) left out, they would lie at \(-V_1\pm V_2\).

**Q.** Show me one such state. A degenerate level in a random network sounds suspicious.

**A.** Take a closed ring of bonds. For \(B=-1\), go round the ring and put \(+1\) on the orbital by which you leave each site and \(-1\) on the orbital by which you enter the next. The two orbitals of each bond have opposite signs, and the amplitudes on each site sum to zero. This works for any ring length. For \(B=+1\), both orbitals of a bond carry the same sign, and the sign must alternate from bond to bond for the site sums to vanish. That needs an even ring. Both states are confined to the ring.

**Q.** So odd rings distinguish the two levels. Are there really \(N\) states at each?

**A.** Count the conditions. A state with \(B=+1\) has one amplitude \(x\) per bond, \(2N\) in all, and must satisfy one equation per site: the four \(x\) there sum to zero. These \(N\) equations are dependent if weights \(w_i\), not all zero, make their weighted sum vanish identically. Each \(x\) appears at both ends of its bond, so this requires \(w_i+w_{i'}=0\) on every bond. The weights alternate in sign, which is possible on a connected component exactly when it is bipartite, that is, has no odd ring. With \(b\) bipartite components there are \(b\) dependences and \(N+b\) states.

For \(B=-1\) the amplitude enters with opposite signs at the two ends, so a dependence needs \(w_i=w_{i'}\) on every bond. Constant weights on each of the \(c\) connected components do this, giving \(N+c\) states.

**Q.** Then you have \(2N+b+c\) flat states and \(2N\) roots. That is more than \(4N\).

**A.** Some roots have no state. By the sum of squares above, \(\varepsilon=4\) requires \(\varphi_i=\varphi_{i'}\) on every bond and occurs \(c\) times; \(\varepsilon=-4\) requires \(\varphi_i=-\varphi_{i'}\) and occurs \(b\) times. In these cases \(BS\varphi=\pm S\varphi\), the two vectors coincide up to sign, and

\[
\psi=(E+V_2B)S\varphi=(E\pm V_2)S\varphi .
\]

At \(\varepsilon=\pm4\) the quadratic factorizes as \((E-4V_1\mp V_2)(E\pm V_2)=0\). The vector \(S\varphi\) is itself a state with energy \(4V_1\pm V_2\); the root \(E=\mp V_2\) adds no second one. For \(|\varepsilon|<4\) the vectors \(a,b\) are independent, since their overlap \(\varepsilon/4\) is smaller than one in magnitude, and pairs from orthogonal \(\varphi\) are mutually orthogonal. The number of true root states is therefore \(2N-b-c\), and the total is \(4N\).

The missing roots lie at the flat energies, where the extra flat states replace them one for one. As a list of energies, the spectrum is thus the two roots for every \(\varepsilon\), plus \(N\) levels at \(+V_2\) and \(N\) at \(-V_2\).

**Q.** I would trust that bookkeeping more if it came out a second way.

**A.** Use the determinant. \(B\) has \(2N\) eigenvalues of each sign, so \(\det(E-V_2B)=(E^2-V_2^2)^{2N}\), and \(B^2=1\) gives

\[
(E-V_2B)^{-1}=\frac{E+V_2B}{E^2-V_2^2}.
\]

The identity \(\det(X-UW)=\det X\,\det(1-WX^{-1}U)\), with \(X=E-V_2B\), \(U=4V_1S\), \(W=S^\dagger\), yields

\[
\det(E-H)=(E^2-V_2^2)^{2N}\det\!\left[1-\frac{4V_1E+V_1V_2A}{E^2-V_2^2}\right].
\]

Taking the denominator out of the \(N\times N\) determinant costs \(N\) powers:

\[
\det(E-H)=(E^2-V_2^2)^N\det\!\left[E^2-4V_1E-V_2^2-V_1V_2A\right].
\]

This is the same list. Both sides are polynomials, so the excluded points \(E=\pm V_2\) follow by continuity.

For a small case, join each of five sites to the other four. Then \(\varepsilon=4\) once and \(-1\) four times, with \(c=1\), \(b=0\). There are five levels at \(V_2\), six at \(-V_2\), one at \(4V_1+V_2\) and eight from \(\varepsilon=-1\): twenty in all. Their sum is \(5V_2-6V_2+(4V_1+V_2)+16V_1=20V_1\), the trace of \(H\).

**Q.** Do the limits make sense?

**A.** As \(V_2\to0\), the roots become \(4V_1\) and 0, and the flat levels go to 0: \(N\) s levels and \(3N\) p levels, as for separate atoms. As \(V_1\to0\), everything collapses to \(\pm V_2\), with \(2N\) levels each: separate bonds.

**Q.** What does this say about a gap? Surely disorder fills it.

**A.** Not this kind of disorder. For silicon the s level lies below p and the in-phase bond combination is lower, so \(V_1,V_2<0\). Four electrons per site fill \(2N\) levels in pairs. Write

\[
R(\varepsilon)=\sqrt{4V_1^2+V_2^2+\varepsilon V_1V_2}\ \ge\ \big|2|V_1|-|V_2|\big| .
\]

The lower roots satisfy \(-2|V_1|-R\le-|V_2|\), because \(R\ge|V_2|-2|V_1|\). The upper roots satisfy \(-2|V_1|+R\ge-|V_2|\), because \(R\ge2|V_1|-|V_2|\). Hence the \(N\) lower roots and the \(N\) flat levels at \(V_2=-|V_2|\) are filled. The upper roots do not exceed the empty flat levels at \(+|V_2|\), because \(\varepsilon\le4\) gives \(R\le2|V_1|+|V_2|\). \(R\) increases with \(\varepsilon\), so the lowest empty level is the upper root at \(\varepsilon_{\min}\):

\[
E_{\rm gap}=|V_2|-2|V_1|+R(\varepsilon_{\min}).
\]

If \(|V_2|>2|V_1|\), then \(E_{\rm gap}\ge2|V_2|-4|V_1|>0\) for any fourfold network. If \(|V_2|\le2|V_1|\), the guarantee is lost, and for \(\varepsilon_{\min}=-4\) the gap is zero.

**Q.** Put in numbers.

**A.** Take \(V_1=-1.75\) eV and \(V_2=-4.50\) eV, rough values in the regime of silicon. The s–p separation is \(4|V_1|=7.00\) eV. At \(\varepsilon=0\),

\[
E_\pm=-3.50\pm\sqrt{12.25+20.25}=-3.50\pm5.70\ \text{eV},
\]

or \(-9.20\) and \(2.20\) eV. The gap bound is \(9.00-7.00=2.00\) eV.

A periodic diamond network of 216 sites has \(\varepsilon\) from \(-4\) to 4. It is connected and bipartite, so each flat level should hold 217 states; direct diagonalization gives 217 and 217. At \(\varepsilon=-4\) the radicand is \(32.5-31.5=1.0\) eV², the lowest empty level is \(-3.50+1.00=-2.50\) eV, and the gap equals the bound.

A second network comes from the first by 100 exchanges of neighbours that keep every site fourfold. It contains 44 five-membered rings and is not bipartite. It also contains 19 four-membered rings and has no relaxed atomic positions, so it is a test of connectivity, not a structural model of amorphous silicon. The predicted flat degeneracies are 216 at \(V_2\) and 217 at \(-V_2\), and diagonalization finds these. Now \(\varepsilon_{\min}=-3.457\), the lowest empty level is \(-1.20\) eV, and the gap is 3.30 eV, with \(V_1\) and \(V_2\) held fixed.

**Q.** The disordered network has the larger gap?

**A.** In this model, yes. An alternating \(\varphi\) gives \(\varepsilon=-4\), and an odd ring frustrates the alternation. A connected finite network with an odd ring therefore has \(\varepsilon_{\min}>-4\) and a gap above the bound. The 3.30 eV belongs to this one finite network. A very large network built in three-dimensional space may contain big compact regions without odd rings, with few surface sites compared with interior sites. An alternating \(\varphi\) with a slowly varying envelope inside such a region makes \(\sum(\varphi_i+\varphi_{i'})^2=4+\varepsilon\) small, and the gap returns towards 2.00 eV. Absence of odd rings alone is not enough. In a tree-like region a finite fraction of the sites lies on the surface, and a \(\varphi\) confined to it cannot go below \(-2\sqrt3\approx-3.46\), which corresponds to a gap of about 3.28 eV.

**Q.** Real amorphous silicon has varied bond lengths and angles. Does the result survive?

**A.** In part. Suppose bond lengths have an rms spread of 2% and \(V_2\) varies as the inverse square of length. In one random draw for the switched network, the filled flat level acquires an rms width of 0.12 eV, and the gap falls from 3.30 to 2.98 eV.

Angles can be varied in a limited way: let the s orbital be an unequal mixture \(|u_i\rangle\) of the four hybrids, which changes the angles between them. The site term becomes \(4V_1|u_i\rangle\langle u_i|\), still one condition per site, so at least \(2N-N=N\) flat states remain at each of \(\pm V_2\). The gap bound also remains. \(V_2B\) has \(2N\) levels at each of \(\mp|V_2|\), and the site term lies between \(-4|V_1|\) and 0, so it lowers each ordered level by at most \(4|V_1|\). In one random draw with an rms spread of 6.9° in the angles between hybrids and \(V_2\) fixed, 216 levels stay at \(V_2\) and the gap is 3.32 eV. The small difference from 3.30 eV depends on the draw and can have either sign. The bond angles of amorphous silicon spread by roughly 10°. Four orthonormal hybrids cannot in general point along four such bonds, so there \(V_2\) would vary too and further couplings would appear.

**Q.** Implantation also breaks bonds.

**A.** Then the fourfold assumption fails. Removing one bond from the switched network, with equal hybrids and equal remaining bonds, leaves levels at \(-1.78\) and \(-1.71\) eV, inside the former gap. They lie near the energy \(V_1=-1.75\) eV of a single hybrid. That energy is inside the gap only when the lowest empty level lies above it; in the diamond network, with its band edge at \(-2.50\) eV, it is not. With independent electrons the lower is filled and the upper empty in the neutral network, so the separation drops from 3.30 eV to 0.07 eV. The model omits the repulsion between two electrons on one dangling orbital; a repulsion well above 0.07 eV puts one electron on each dangling orbital instead. This small splitting belongs to one bond in one finite network, and couplings that the model omits could change it.

**Q.** So may I quote 2 or 3 eV as the gap of silicon?

**A.** No. Crystalline silicon has a gap of roughly 1.1 eV and amorphous silicon an optical gap of roughly 1.5 eV, depending on preparation. The model's numbers are too large, and its ordering of levels can change when a coupling it omits is added. The π coupling between p orbitals on neighbouring atoms is an example.

Assume a π coupling of \(-1.00\) eV in the diamond network. Consider the filled flat state with p orbitals along \(\mathbf n\) on one sublattice and \(-\mathbf n\) on the other. A bond along the unit vector \(\mathbf d\) couples the parts perpendicular to it, and the four bonds of a site give \(\sum_{\mathbf d}[1-(\mathbf n\cdot\mathbf d)^2]=4-\tfrac43=\tfrac83\). The opposite signs turn the negative coupling into a rise of 2.67 eV, from \(-4.50\) to \(-1.83\) eV. That is above the empty s-like level at \(-2.50\) eV, which has no p part and does not move. To first order the flat level of the 216-site cell spreads over shifts from \(-1.53\) to \(+2.67\) eV; in larger cells the lower limit lies up to about 0.09 eV lower, depending on the cell. Full diagonalization gives zero gap. This is the effect of adding one omitted coupling alone, not a prediction for silicon.

The largest shift caused by the neglected coupling, 2.67 eV, therefore exceeds the 2.00 eV gap of the diamond network. A quantitative gap needs the remaining couplings between neighbouring hybrids as well. What the two-parameter model establishes is narrower: with equal couplings and perfect fourfold bonding, loss of crystalline order alone does not close a gap protected by \(|V_2|>2|V_1|\). The numerical output lists the values for each case.

## Calculated quantities

```
sites N = 216, orbitals = 864, bonds = 432
V1 = -1.75 eV, V2 = -4.50 eV
s level below p level by 7.00 eV
bond switches = 100
roots at eps=0: -9.2009 and 2.2009 eV
lower bound of gap = 2.0000 eV
diamond: components c=1, bipartite b=1
diamond: five-membered rings = 0
diamond: eps from -4.0000 to 4.0000
diamond: levels at V2 = 217
diamond: levels at -V2 = 217
diamond: lowest level = -11.5000 eV
diamond: highest filled = -4.5000 eV
diamond: lowest empty = -2.5000 eV
diamond: gap = 2.0000 eV
diamond: largest level error = 5.7e-14 eV
switched: components c=1, bipartite b=0
switched: five-membered rings = 44
switched: eps from -3.4574 to 4.0000
switched: levels at V2 = 216
switched: levels at -V2 = 217
switched: lowest level = -11.5000 eV
switched: highest filled = -4.5000 eV
switched: lowest empty = -1.2037 eV
switched: gap = 3.2963 eV
switched: largest level error = 6.0e-14 eV
gap increase by switching = 1.2963 eV
assumed rms bond-length spread = 2.0 %
rms width of filled flat levels = 0.122 eV
gap with length spread = 2.978 eV
rms hybrid-angle spread = 6.9 degrees
levels at V2 with angle spread = 216
gap with angle spread = 3.319 eV
broken bond: level 2N-1 = -4.5000 eV
broken bond: level 2N = -1.7817 eV
broken bond: level 2N+1 = -1.7091 eV
assumed pi coupling = -1.00 eV
first-order flat shifts: -1.533 to 2.667 eV
diamond gap with pi coupling = 0.000 eV
thermal energy at 300 K = 0.0259 eV
```
